# Onsager radius and recombination of charged oxygen defects in a high-k oxide

## Question

An HfO2-like dielectric of relative permittivity $\varepsilon=22$ at $T=300$ K ($k_BT=0.02585$ eV) contains oxygen vacancies of charge $+2e$ and oxygen interstitials of charge $-2e$. Treat it as isotropic and unbounded. A pair annihilates when its separation falls to $a=0.50$ nm. Each defect hops a distance $l=0.30$ nm in random directions at total rate $\nu e^{-E/k_BT}$, with $\nu=10^{13}$ s$^{-1}$, $E_I=0.60$ eV for the interstitial and $E_V=0.70$ eV for the vacancy. These hop data are rough model values.

(a) Find the Onsager radius $r_c$, where the attraction equals $k_BT$ in magnitude. What fraction of pairs created at $r_c$ escapes?

(b) Find the diffusion coefficient of the relative motion.

(c) Derive the steady recombination coefficient $k$ in $dN/dt=-kN_VN_I$, and its limits for $r_c\to0$ and $r_c\gg a$.

(d) Evaluate $k$, and the half-time for equal densities $N_0=10^{16}$ cm$^{-3}$.

(e) How do a uniform initial distribution and a uniform applied field affect $k$?

(f) Does the result apply to a 5 nm gate film?

## Model answers

### (a) Onsager radius and escape

The charges have opposite signs and their product has magnitude $4e^2$, so

$$U(r)=-\frac{4e^2}{4\pi\varepsilon_0\varepsilon r}=-k_BT\,\frac{r_c}{r},\qquad r_c=\frac{4e^2}{4\pi\varepsilon_0\varepsilon k_BT}.$$

For a singly charged pair the factor 4 is absent and the radius is 2.532 nm. Here

$$r_c=4\times2.532\ \text{nm}=10.13\ \text{nm}.$$

Let $h(r)$ be the probability that a pair at separation $r$ escapes to infinity. Its average over a short random displacement must equal its present value. The mean displacement comes from the radial drift velocity $-Dr_c/r^2$, and the variance is $2D\,\delta t$ per Cartesian component, where $D$ is the relative diffusion coefficient. Hence

$$D\left(h''+\frac2r h'\right)-\frac{Dr_c}{r^2}h'=0
\quad\Rightarrow\quad \frac{d}{dr}\ln(r^2h')=\frac{r_c}{r^2}.$$

Integration gives $r^2h'=Ae^{-r_c/r}$. Since $(e^{-r_c/r})'=(r_c/r^2)e^{-r_c/r}$, a second integration gives $h=B+(A/r_c)e^{-r_c/r}$. The conditions $h(a)=0$ and $h(\infty)=1$ then fix

$$h(r)=\frac{e^{-r_c/r}-e^{-r_c/a}}{1-e^{-r_c/a}}.$$

With $r_c/a=20.25$, $e^{-r_c/a}=1.6\times10^{-9}$ is negligible, and $h(r_c)=e^{-1}\approx0.37$. The Onsager radius is thus not a surface of certain capture: 37% of pairs starting there escape.

### (b) Relative diffusion

After time $t$ a defect has made on average $\nu e^{-E/k_BT}t$ uncorrelated hops, each adding $l^2$ to its mean square displacement. Equating the total to $6D_it$ gives

$$D_i=\frac{l^2\nu}{6}e^{-E_i/k_BT}.$$

With $l=0.30\times10^{-7}$ cm,

$$D_I=1.249\times10^{-13},\qquad D_V=0.026\times10^{-13}\ \text{cm}^2/\text{s}.$$

The two motions are independent, so the variances of their displacements add in the relative coordinate:

$$D=D_I+D_V=1.275\times10^{-13}\ \text{cm}^2/\text{s}.$$

The interstitial supplies nearly all of it. The forces on the partners are equal and opposite, so by the Einstein relation the relative drift velocity is $D/k_BT$ times the force, with the same $D$.

### (c) Recombination coefficient

Let $g(r)$ be the interstitial density around a vacancy, divided by its distant value. Absorption requires $g(a)=0$, and $g(\infty)=1$. The inward flux density, per unit distant density, is $D(g'+gU'/k_BT)$ with $U'/k_BT=r_c/r^2$. In the steady state the same flux crosses every sphere. Calling it $k=4\pi DR$,

$$4\pi r^2D\left(g'+\frac{r_c}{r^2}g\right)=4\pi DR
\quad\Rightarrow\quad g'+\frac{r_c}{r^2}g=\frac{R}{r^2}.$$

Multiplication by $e^{-r_c/r}$ makes both sides total derivatives:

$$\frac{d}{dr}\left(g\,e^{-r_c/r}\right)=\frac{R}{r^2}e^{-r_c/r}
=\frac{R}{r_c}\frac{d}{dr}e^{-r_c/r}.$$

Integrating from $a$ to infinity gives $1=(R/r_c)(1-e^{-r_c/a})$, so

$$k=4\pi(D_I+D_V)\,\frac{r_c}{1-e^{-r_c/a}}.$$

For $r_c\to0$, $1-e^{-r_c/a}\to r_c/a$, and $k\to4\pi Da$, the result for neutral partners. For $r_c\gg a$ the contact radius drops out:

$$k\to4\pi Dr_c=\frac{4e^2D}{\varepsilon_0\varepsilon k_BT}
=\frac{2e(\mu_I+\mu_V)}{\varepsilon_0\varepsilon},\qquad \mu_i=\frac{2eD_i}{k_BT}.$$

This is the Langevin form.

Suppose instead that contact leads to reaction with a finite velocity $\kappa$. Then $g(a)=g_a\neq0$, and the flux at contact gives $R=a^2\kappa g_a/D$. The integrated equation becomes $1-g_ae^{-r_c/a}=(R/r_c)(1-e^{-r_c/a})$. Inserting $g_a=RD/(\kappa a^2)$,

$$R=\frac{r_c}{1-e^{-r_c/a}+\dfrac{Dr_c}{\kappa a^2}e^{-r_c/a}}.$$

For an extra contact barrier of 0.3 eV, estimate $\kappa=(D/l)e^{-0.3\,\text{eV}/k_BT}$. This lowers $k$ by only 0.2%, because the attraction at contact, $k_BTr_c/a=0.52$ eV, holds the pair together until it reacts.

### (d) Numbers

Since $e^{-r_c/a}$ is negligible, $k/D=4\pi r_c=1.273\times10^{-5}$ cm, and

$$k=(1.273\times10^{-5}\ \text{cm})(1.275\times10^{-13}\ \text{cm}^2/\text{s})
=1.62\times10^{-18}\ \text{cm}^3/\text{s},$$

or $1.62\times10^{-24}$ m$^3$/s. With the same $D$ and $a$, the continuum formula gives $8.0\times10^{-20}$ cm$^3$/s for neutral partners, so the attraction raises the coefficient by $r_c/a\approx20$. The neutral value is approximate, because a hop of 0.30 nm is not short compared with $a$. If capture is tested only at the end of each hop, it falls to $6.6\times10^{-20}$ cm$^3$/s and the enhancement becomes about 25.

For equal densities $dN/dt=-kN^2$, so $d(1/N)/dt=k$ and $N=N_0/(1+kN_0t)$. The half-time is

$$t_{1/2}=\frac1{kN_0}=\frac{1}{(1.62\times10^{-18})(10^{16})\ \text{s}^{-1}}\approx62\ \text{s}.$$

This law describes defects placed independently of one another. Pairs created close together mostly recombine with their own partners, as $h(r)$ in (a) shows.

The hop data limit the accuracy of $k$. A shift of both barriers by 0.1 eV changes it by a factor of 48 at 300 K. At 400 K, with $\varepsilon$ and the barriers held fixed, $r_c$ falls to 7.6 nm but $D$ rises to $4.4\times10^{-11}$ cm$^2$/s, giving $k=4.2\times10^{-16}$ cm$^3$/s.

### (e) Uniform start and applied field

The Coulomb drift velocity $-Dr_c\hat{\mathbf r}/r^2$ has zero divergence for $r>0$. A uniform density therefore stays uniform, except where the absorbing surface disturbs it. Integrating the equation of (c) from $a$ to $r$ gives the steady profile

$$g(r)=\frac{R}{r_c}\left[1-e^{-r_c(r-a)/(ar)}\right].$$

For $r_c\gg a$ this is close to 1 outside a layer of thickness about $a^2/r_c$, much thinner than $a$. Here the layer is 0.025 nm, less than one hop, so the profile inside it is a continuum idealisation. The coefficient is much less sensitive: discrete hops on a cubic lattice with 0.30 nm spacing give the same zero-field $k$ within 1% when the barrier top lies halfway along each hop, and about 2% less when only uphill hops are slowed (Metropolis rates). A uniform start is then almost the steady state already.

Neutral partners behave differently. The function $rg$ obeys the one-dimensional diffusion equation, and the solution starting from $g=1$ is

$$g=1-\frac ar\,\mathrm{erfc}\frac{r-a}{2\sqrt{Dt}}.$$

Its slope at $a$ is $1/a+1/\sqrt{\pi Dt}$, so $k(t)=4\pi Da\,(1+a/\sqrt{\pi Dt})$. At $Dt=1$ nm$^2$ the excess over the steady value is 28%. Numerical integration of the charged case at the same $Dt$ gives an excess below 0.001%.

A uniform field $F$ adds a relative drift of magnitude $Df$, with $f=2eF/k_BT$. It too has zero divergence, so $g=1$ remains a solution away from contact. Its net flux through a closed sphere is zero, which leaves the Coulomb flux $4\pi Dr_c$. This argument needs inward drift over the whole contact surface, hence $r_c/a^2>f$. Equivalently, the point where the two drifts cancel, at $r_s=\sqrt{r_c/f}$, must lie outside $a$.

At 1 MV/cm, $r_s=1.14$ nm, and $k$ is unchanged within this linear-drift model. The condition fails above

$$F=\frac{k_BT\,r_c}{2ea^2}=5.2\ \text{MV/cm},$$

beyond which part of the contact surface has outward drift. The change in $k$ is gradual, not a sudden onset: within the same model $k$ is already 0.7% higher at 3 MV/cm and 5% higher at 5.2 MV/cm. The latter field is comparable with the breakdown field of HfO2 films.

Linear drift is itself approximate. Suppose, for an estimate, that the hops follow the axes of a cubic lattice, with the field along one axis and the barrier top halfway along each hop. The field multiplies the forward and backward rates along that axis by $e^{x}$ and $e^{-x}$, with $x=(2eF)(l/2)/k_BT=eFl/k_BT$, and leaves the transverse rates unchanged. The drift velocity then exceeds its linear value by the factor $\sinh x/x$, which is 1.24 at 1 MV/cm. That factor applies to the drift velocity, not to $k$. The field also multiplies the diffusion and the differential mobility along its axis by $\cosh x=1.75$, so the Coulomb drift is no longer divergence-free and the argument above lapses. Solving this lattice model numerically raises $k$ by roughly 10% at 1 MV/cm. The field independence is therefore a property of linear drift only.

### (f) A real gate film

The permittivity and temperature are reasonable for HfO2, but gate films are only a few nanometres thick, less than $r_c$. The assumption of an unbounded medium therefore fails.

Consider a film of thickness $d=5$ nm between two metal electrodes, with both defects in the midplane at lateral distance $\rho$. Repeated reflection places images of one defect at normal distances $md$, with signs $(-1)^m$. The interaction energy of the pair becomes

$$U=-k_BTr_c\left[\frac1\rho+2\sum_{m=1}^{\infty}\frac{(-1)^m}{\sqrt{\rho^2+m^2d^2}}\right].$$

Solving $|U|=k_BT$ numerically gives $\rho=3.1$ nm instead of 10.1 nm. A silicon channel with an oxide interlayer screens differently from metal, so this is an estimate.

Without image forces, an interstitial would diffuse from the midplane to an electrode in about $(d/2)^2/(2D_I)=0.25$ s, far less than the 62 s half-time. Attraction to its own images in the metal shortens this time further. The outcome then depends on whether the electrodes absorb or block it. The bulk $k$ is therefore not a prediction for this film. It requires a thickness much larger than $r_c$. If the electrodes absorb defects, bulk recombination controls the decay only when the thickness is also much larger than the distance an interstitial diffuses within the half-time, $\sqrt{D_It_{1/2}}\approx28$ nm at $10^{16}$ cm$^{-3}$.

Other defects screen the attraction even in a thick film. For equal densities $N$, linear Debye theory gives

$$\lambda^{-2}=\frac{2N(2e)^2}{\varepsilon_0\varepsilon k_BT}=8\pi r_cN.$$

With $U=-k_BT(r_c/r)e^{-r/\lambda}$, the integrating factor in (c) becomes $e^{U/k_BT}$, and

$$\frac1R=\int_a^\infty\frac{e^{U/k_BT}}{r^2}\,dr.$$

At $10^{16}$ cm$^{-3}$, $\lambda=19.8$ nm and numerical integration gives 0.72 of the unscreened $k$. This is only indicative. It counts both species as equilibrium screeners, yet (e) shows $g\approx1$, so opposite charges do not accumulate around the sink. Counting only the depletion of like charges gives $\lambda=28$ nm and 0.78. The conductivity is $\sigma=2eN(\mu_I+\mu_V)$, so the charge relaxation time $\varepsilon_0\varepsilon/\sigma$ equals $1/(kN)$, and the screening cloud needs a time comparable with the recombination time to form. At $10^{18}$ cm$^{-3}$ the mean spacing $N^{-1/3}$ is 10 nm, comparable with $r_c$, and the dilute pair picture itself fails.

The charge states matter as well. If both defects were singly charged, with $D$ held fixed, $r_c$ and hence $k$ would be about four times smaller.
